# Nickel-to-silicon ratio of a thick silicide from backscattering edge heights

## Problem

A beam of helium-4 ions with energy $E_0=2000$ keV strikes a thick nickel silicide at normal incidence. A detector at scattering angle $\theta=170^\circ$ records the backscattered ions in channels of width $\delta E=5$ keV. The composition does not vary with depth or across the beam spot.

Ions scattered by nickel at the surface have the highest energy and form the nickel edge. Ions scattered by surface silicon form a second edge at lower energy. There the silicon signal stands on counts from nickel deeper in the layer. Straight lines fitted to the plateaus and extended to the edges give these levels:

- at the nickel edge, 20000 counts per channel;
- just above the silicon edge in energy, 22500 counts per channel;
- just below the silicon edge, 27500 counts per channel.

Each line was fitted to 30 channels, after the 4 channels nearest the edge had been left out.

The elemental stopping cross sections for helium, in $10^{-15}$ eV cm² per atom, are round inputs of roughly the usual size:

| Energy (keV) | 800 | 1400 | 2000 |
|---|---|---|---|
| Ni | 92 | 86 | 75 |
| Si | 70 | 58 | 49 |

Join the three values of each element by a quadratic. The masses are $m=4.0026$ u for helium, and $M=58.693$ u for nickel and $28.085$ u for silicon.

1. Relate the atomic ratio $r=N_{\rm Ni}/N_{\rm Si}$ to the edge heights.
2. Find $r$ by iteration. Show that the solution is unique and that the iteration reaches it from any positive start.
3. Find the counting error of $r$, and judge the approximations.

## Solution

### Energy and probability of a collision

Let the ion have speed $v_0$ before an elastic collision with an atom at rest. Measure speeds in units of $v_0/(m+M)$. The centre of mass then moves with speed $m$. In its frame the ion has speed $M$ before and after the collision, because an elastic collision only turns the velocity.

Let $v$ be the ion's laboratory speed after the collision. Its velocity minus that of the centre of mass has length $M$, so

$$M^2=v^2+m^2-2vm\cos\theta .$$

The positive solution is

$$v=m\cos\theta+W,\qquad W=\sqrt{M^2-m^2\sin^2\theta}.$$

The initial speed is $m+M$ in these units. The fraction of the energy kept by the ion, the kinematic factor, is therefore

$$K=\left(\frac{m\cos\theta+W}{m+M}\right)^2 .$$

In the centre-of-mass frame, Rutherford scattering through an angle $\theta_c$ has the cross section

$$\frac{d\sigma}{d\Omega_c}=\left(\frac{Z_1Z_2e^2}{4E_c}\right)^2\frac{1}{\sin^4(\theta_c/2)},\qquad E_c=\frac{M}{m+M}E_0 ,$$

where $Z_1=2$, $Z_2$ is the target's atomic number, and $e^2$ includes the factor $1/4\pi\varepsilon_0$.

Two geometrical relations carry this to the laboratory. First, the velocity component along the beam gives

$$M\cos\theta_c=v\cos\theta-m=W\cos\theta-m\sin^2\theta .$$

Hence

$$\sin^2\frac{\theta_c}{2}=\frac{1-\cos\theta_c}{2}=\frac{G}{2M},\qquad G=M-W\cos\theta+m\sin^2\theta .$$

Second, the final velocities lie on a sphere of radius $M$. A patch of area $M^2d\Omega_c$ on it, projected perpendicular to the laboratory velocity, has area $v^2d\Omega$. The cosine of the tilt between the two directions is $(v-m\cos\theta)/M=W/M$. Thus $M^2d\Omega_c\,(W/M)=v^2d\Omega$, or $d\Omega_c/d\Omega=v^2/(MW)$. Putting the factors together,

$$\sigma\equiv\frac{d\sigma}{d\Omega}
=\left(\frac{Z_1Z_2e^2}{4E_0}\right)^2\left(\frac{m+M}{M}\right)^2\frac{4M^2}{G^2}\,\frac{v^2}{MW}
=\left(\frac{Z_1Z_2e^2}{4E_0}\right)^2\frac{4(m+M)^2v^2}{MWG^2}.$$

With the given masses and angle:

| | $K$ | Edge $KE_0$ (keV) | $\sigma$ (barn/sr) |
|---|---|---|---|
| Ni | 0.76251 | 1525.0 | 1.0222 |
| Si | 0.56573 | 1131.5 | 0.2477 |

The cross sections have the ratio $\sigma_{\rm Ni}/\sigma_{\rm Si}=4.1269$. It is slightly above $(28/14)^2=4$ because the lighter silicon atom recoils more.

### What fixes an edge height

Let $t$ be the number of atoms per unit area, of both kinds, between the surface and the collision. Let $\theta_1$ and $\theta_2$ be the angles of the ingoing and outgoing paths from the surface normal. Here $\cos\theta_1=1$ and $\cos\theta_2=\cos10^\circ=0.98481$.

The stopping cross section $\varepsilon(E)$ is the energy lost per atom per unit area. For small $t$ the ion reaches the collision with energy $E_0-t\,\varepsilon(E_0)/\cos\theta_1$. The collision multiplies this by $K_i$, where $i$ is the struck element. On the way out the ion loses a further $t\,\varepsilon(K_iE_0)/\cos\theta_2$. To first order in $t$, the detected energy $E_1$ therefore obeys

$$K_iE_0-E_1=tF_i,\qquad
F_i=\frac{K_i\,\varepsilon(E_0)}{\cos\theta_1}+\frac{\varepsilon(K_iE_0)}{\cos\theta_2}.$$

The factor $K_i$ appears in the first term because energy lost before the collision is also reduced by it. $F_i$ is called the stopping factor.

A channel at the edge collects ions from a slab with $t=\delta E/F_i$. A beam at the angle $\theta_1$ to the normal meets $t/\cos\theta_1$ atoms per unit area in this slab, of which a fraction $f_i$ is element $i$. For $Q$ incident ions and detector solid angle $\Omega$, the height is

$$H_i=\frac{Q\,\Omega\,\sigma_i f_i\,\delta E}{F_i\cos\theta_1}.$$

Terms of higher order in $t$ vanish at the edge itself, which is why the plateaus are extrapolated to it. A larger stopping factor reduces the height at the edge, because each channel then samples a thinner slab.

Divide the nickel height by the silicon height. The quantities $Q$, $\Omega$, $\delta E$ and $\cos\theta_1$ cancel, and $f_{\rm Ni}/f_{\rm Si}=r$. Solving for $r$,

$$r=R\,\frac{F_{\rm Ni}(r)}{F_{\rm Si}(r)},\qquad
R=\frac{H_{\rm Ni}}{H_{\rm Si}}\frac{\sigma_{\rm Si}}{\sigma_{\rm Ni}} .$$

The unknown stands on both sides because the stopping depends on composition.

### The stopping factors as functions of $r$

Bragg's rule takes the stopping of a compound as the atomic average of its elements:

$$\varepsilon(E)=\frac{r\,\varepsilon_{\rm Ni}(E)+\varepsilon_{\rm Si}(E)}{1+r}.$$

It is an approximation, since it ignores the effect of chemical bonding on stopping. As $F_i$ is linear in $\varepsilon$,

$$F_{\rm Ni}=\frac{Ar+B}{1+r},\qquad F_{\rm Si}=\frac{Cr+D}{1+r}.$$

Here $A$ and $B$ are the factors for the nickel edge, calculated with pure nickel and pure silicon stopping. $C$ and $D$ are the same for the silicon edge.

With $u=(E-1400\ \text{keV})/(600\ \text{keV})$, the quadratics through the data are

$$\varepsilon_{\rm Ni}=86-8.5u-2.5u^2,\qquad \varepsilon_{\rm Si}=58-10.5u+1.5u^2 .$$

At $u=-1,0,1$ they return the supplied values. At the two edge energies they give 84.12 and 89.30 for nickel, and 55.88 and 63.00 for silicon. In units of $10^{-15}$ eV cm²,

$$\begin{aligned}
A&=0.76251\times75+84.12/0.98481=142.61,\\
B&=0.76251\times49+55.88/0.98481=94.10,\\
C&=0.56573\times75+89.30/0.98481=133.11,\\
D&=0.56573\times49+63.00/0.98481=91.69.
\end{aligned}$$

### Iteration

The height of silicon alone is the step at its edge,

$$H_{\rm Si}=27500-22500=5000 .$$

Therefore $H_{\rm Ni}/H_{\rm Si}=4.0000$ and $R=4.0000/4.1269=0.96924$.

Start with $r=R$, which amounts to taking equal stopping factors. Calculate both factors at this composition, multiply $R$ by their ratio, and repeat:

| Pass | $r$ | $F_{\rm Ni}$ | $F_{\rm Si}$ | $F_{\rm Ni}/F_{\rm Si}$ |
|---|---|---|---|---|
| 0 | 0.96924 | 117.976 | 112.078 | 1.05262 |
| 1 | 1.02024 | 118.597 | 112.609 | 1.05318 |
| 2 | 1.02078 | 118.604 | 112.615 | 1.05318 |
| 3 | 1.02079 | 118.604 | 112.615 | 1.05318 |

The self-consistent ratio is $r=1.021$, a nickel fraction $r/(1+r)$ of 50.5 atomic per cent. The extra digits in the table serve to show convergence; the data do not determine them.

Subtracting the nickel background is essential. If the full 27500 counts were assigned to silicon, the same equation would give $r=0.18$.

### Uniqueness and convergence

The condition $r=R(Ar+B)/(Cr+D)$, multiplied by its positive denominator, becomes

$$Cr^2+(D-RA)r-RB=0 .$$

The product of the roots is $-RB/C<0$. The roots are therefore real and of opposite sign, and exactly one is positive:

$$r=\frac{RA-D+\sqrt{(RA-D)^2+4RBC}}{2C}=1.0208 .$$

This closed form agrees with the iteration.

For convergence, write the iteration as $r\to g(r)$ with $g=R(Ar+B)/(Cr+D)$. Its logarithmic slope is

$$s=\frac{d\ln g}{d\ln r}=\frac{Ar}{Ar+B}-\frac{Cr}{Cr+D}
=\frac{r(AD-BC)}{(Ar+B)(Cr+D)} .$$

Divide numerator and denominator by $r$. The denominator becomes

$$ACr+\frac{BD}{r}+AD+BC\ \ge\ 2\sqrt{ABCD}+AD+BC=\left(\sqrt{AD}+\sqrt{BC}\right)^2,$$

because the sum of two positive numbers is at least twice the square root of their product. Factoring $AD-BC$ as a difference of squares then gives

$$|s|\le q=\frac{|\sqrt{AD}-\sqrt{BC}|}{\sqrt{AD}+\sqrt{BC}}<1 .$$

By the mean value theorem, each pass reduces the distance of $\ln r$ from the solution at least by the factor $q$. The iteration thus converges from every positive start, for any positive $A$, $B$, $C$, $D$ and $R$.

For the present data $q=0.0107$, and $s=0.0103$ at the solution, so each pass reduces the error about a hundredfold. Even the absurd start $r=1000$ leads to 1.0384, 1.0210 and 1.0208.

The size of $q$ has a simple origin. If $A/B=C/D$, then $AD=BC$ and $q=0$: the ratio of the stopping factors does not depend on composition, and one pass suffices. Here $A/B=1.52$ and $C/D=1.45$. The contrast between nickel and silicon stopping is nearly the same at both edges.

The two limits of composition say the same. For very little nickel, $F_{\rm Ni}/F_{\rm Si}\to B/D=1.026$. For very little silicon it tends to $A/C=1.071$. Since $s$ has one sign for all $r$, the ratio varies monotonically between these limits. The stopping correction to $R$ is therefore between 2.6% and 7.1% for any nickel silicide under these conditions.

### Counting error

Number the channels from an edge and let $x_j$ be the distance of a channel's centre from it, in channels. With four omitted, the $n=30$ fitted channels have $x_j=4.5,5.5,\ldots,33.5$, with mean $\bar x=19$. Let the counts in each have variance $V$. The fitted line has the value $\bar y-b\bar x$ at the edge, where $\bar y$ is the mean count and $b$ the fitted slope.

The variance of $\bar y$ is $V/n$. That of $b$ is $V/\sum_j(x_j-\bar x)^2$. The two are uncorrelated, because their covariance is proportional to $\sum_j(x_j-\bar x)=0$. For equally spaced channels $\sum_j(x_j-\bar x)^2=n(n^2-1)/12$. The variance of the extrapolated level is thus

$$V\left[\frac1n+\frac{12\,\bar x^2}{n(n^2-1)}\right]=0.194\,V .$$

For Poisson counts $V$ equals the mean count, taken here as the level at the edge. The nickel height has the standard error $\sqrt{0.194\times20000}=62$ counts. The silicon step is a difference of two independent levels, so their variances add:

$$\delta H_{\rm Si}=\sqrt{0.194\,(22500+27500)}=98.5 .$$

The relative error of $R$ is

$$\frac{\delta R}{R}=\sqrt{\left(\frac{62.3}{20000}\right)^2+\left(\frac{98.5}{5000}\right)^2}=2.0\% .$$

The silicon step dominates, since it is small but carries the noise of the large background.

To pass from $R$ to $r$, take the logarithm of $r=g(r)$ and vary both sides: $\delta\ln r=\delta\ln R+s\,\delta\ln r$. Hence

$$\frac{\delta r}{r}=\frac{1}{1-s}\frac{\delta R}{R}=2.0\%,\qquad r=1.02\pm0.02 .$$

The result lies about one standard error from the monosilicide NiSi. It fixes the average composition, but not the crystal phase: a fine mixture of phases with the same average would give the same heights in this model.

### How far the approximations can be trusted

**Elemental stopping.** Suppose that all nickel stopping values are too low by a small fraction $\eta$. Correcting them multiplies $A$ and $C$ by $1+\eta$. These constants enter the stopping-factor ratio only as $Ar$ and $Cr$, so the effect is that of changing $r$ by the fraction $\eta$, and $\ln(F_{\rm Ni}/F_{\rm Si})$ changes by $s\eta$. The solution moves by $s\eta/(1-s)$. For $\eta=5\%$ this is only 0.05%. The same error in silicon stopping moves $r$ by $-0.05\%$, and an error common to both elements cancels. Errors of the stopping inputs that are the same at all energies therefore matter little. An error that changes with energy can matter more, because it need not cancel between the two edges. Its effect depends on its form; the next paragraph gives examples for the compound's stopping.

**Bragg's rule.** A failure that scales the compound's stopping equally at all energies also cancels. One that depends on energy does not. If the stopping at 1131.5 keV alone is raised by 2%, $F_{\rm Si}$ grows and $r$ falls by 1.4%. This is comparable with the counting error. A smoother failure does less, because it also raises $F_{\rm Ni}$: if the excess grows linearly from zero at 2000 keV to 2% at 1131.5 keV, $r$ falls by 0.7%.

**Cross sections.** Atomic electrons screen the nuclear charge. A simple estimate multiplies $\sigma$ by $1-0.049\,Z_1Z_2^{4/3}/E_0$, with $E_0$ in keV. Applied to both elements, it raises $r$ by 0.25%. Nuclear forces can be judged from the closest approach in a head-on collision with silicon, $Z_1Z_2e^2/E_c=23$ fm. The nuclei would touch at about $1.2\,(4^{1/3}+28^{1/3})=5.5$ fm, so Rutherford's law is reasonable here.

**Curved plateaus.** The real plateaus are not exactly straight, since both the cross section, $\sigma\propto1/E^2$, and the stopping vary as the ions slow down. To size the effect, noise-free spectra were calculated by numerical integration of the energy loss along both paths, for collisions at every depth. The levels were then found by the same line fits. For true ratios of 0.5, 1 and 2, the analysis returned values too high by 0.03%, 0.08% and 0.20%. The same integration at $r=1.021$, scaled to 20000 counts at the nickel edge, puts the nickel background at the silicon edge at 22576 counts. The supplied 22500 thus agrees, to about one standard error, with a uniform thick layer in this model. The model allows one collision per ion and straight paths; in real spectra, ions scattered more than once add counts that grow towards low energy.

**Isotopes.** Inserting the masses 57.935 u and 59.931 u in $K$ separates the edges of nickel-58 and nickel-60 by 14 keV. The omitted channels span 20 keV, so this splitting lies within the region left out of the fit.

Silicon matters more. Natural silicon holds about 5% silicon-29 and 3% silicon-30. Their masses, 28.976 u and 29.974 u, put their edges about 20 keV and 42 keV above the edge calculated with the mean mass. The first stays practically within the omitted channels. The second adds about 3% of 5000, or 150 counts, to the 4.4 fitted channels nearest the silicon edge on its upper side. The value of a fitted line at the edge is $\sum_j w_jy_j$, where $y_j$ are the counts and $w_j=1/n-\bar x(x_j-\bar x)/\sum_k(x_k-\bar x)^2$. In these channels $w_j$ is about 0.14. The level above the edge is thus read too high by about $4.4\times0.14\times150\approx90$ counts. This makes the silicon step too small, and $r$ too large, by about 2%. Leaving out nine channels on that side removes the silicon-30 counts from the fit. For $r$ near 1 an error of about $-0.3\%$ remains, because the curvature of the nickel background no longer cancels between two unequal extrapolations, and the longer extrapolation raises the counting error from 2.0% to 2.2%. These estimates ignore the finite energy resolution of the detector, which smears the edges further.

### The real measurement

Solving the height formula for $Q$ shows that the nickel edge requires a beam charge of 49 µC, for singly charged ions, with a solid angle of 3 msr, which is a practicable run.

The layer must be thick enough for nickel counts to continue through the fit below the silicon edge, down to $1131.5-34\times5=961.5$ keV. By the same depth integration, and with a rough density of $8\times10^{22}$ atoms/cm³, this takes about 560 nm. Silicide contacts in modern transistors are far thinner, at most some tens of nanometres, so the example describes a thick test layer and not a device contact.

For a thin film on a substrate of lighter elements, the two signals can form separate peaks. Each peak then has the area $Q\Omega\sigma_iN_i/\cos\theta_1$, with $N_i$ atoms of element $i$ per unit area, as long as the energy loss in the film is small. The ratio of the areas gives $r$ without any stopping data. On a silicon substrate, as is usual for contacts, the silicon signal of the film joins that of the substrate, and the silicon peak does not stand alone.

A real layer may also carry an oxide or have a composition that changes with depth. The fits leave out the channels nearest the edges, so the extrapolated levels reflect material below the surface. They need not give the surface composition, or belong to any single composition. Of the departures sized above, silicon-30 and an energy-dependent failure of Bragg's rule matter most. Correcting for the first would move $r$ from 1.02 to about 1.00; the second, if the stopping at 1131.5 keV alone is off by 2%, would move it by about 0.014, downwards if the true stopping is higher than assumed and upwards if it is lower.
